# Thermal length of a crystalline sheet: MoS2 compared with graphene: test program

```python
# Result under test: a tension-free thermal crystalline sheet has the one-loop rigidity
#   kappa_R(q) = kappa*(1 + (q_th/q)**2),  q_th = sqrt(3 kB T Y/(16 pi kappa**2)),
# and the thermal length is l_th = 2 pi/q_th.
# kappa: bending rigidity, Y: 2D Young modulus, lam and mu: 2D Lame constants,
# f: height, u: in-plane displacement, q: external wavenumber,
# k: wavenumber transferred to the in-plane strain, p = q - k: internal height mode.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi

# ---- Test 1: loop sum from explicit minimisation of the elastic energy ----
lam, mu = 1.3, 0.9
n_grid = 16
area = (2*pi)**2
axis = 2*pi*np.arange(n_grid)/n_grid
X, Z = np.meshgrid(axis, axis, indexing="ij")
freq = np.fft.fftfreq(n_grid, 1/n_grid)
KX, KZ = np.meshgrid(freq, freq, indexing="ij")
stiffness = np.array([[mu + lam/2, lam/2, 0], [lam/2, mu + lam/2, 0], [0, 0, mu]])
root = np.linalg.cholesky(stiffness).T
strain_of_u = np.zeros((n_grid, n_grid, 3, 2))
strain_of_u[..., 0, 0] = KX
strain_of_u[..., 1, 1] = KZ
strain_of_u[..., 2, 0] = KZ/np.sqrt(2)
strain_of_u[..., 2, 1] = KX/np.sqrt(2)
M = root @ strain_of_u
residual = np.eye(3) - M @ np.linalg.pinv(M)
residual[0, 0] = 0.0   # the free frame relaxes the uniform strain


def stretching_energy(a, c, q, p, phase):
    """Minimum over u for f = a cos(q.x) + c cos(p.x + phase)."""
    sq = -a*np.sin(q[0]*X + q[1]*Z)
    sp = -c*np.sin(p[0]*X + p[1]*Z + phase)
    fx, fz = q[0]*sq + p[0]*sp, q[1]*sq + p[1]*sp
    source = np.stack([fx*fx/2, fz*fz/2, fx*fz/np.sqrt(2)], axis=-1)
    amp = np.fft.fft2(source, axes=(0, 1))/n_grid**2
    left = np.einsum("xyij,jk,xyk->xyi", residual, root, amp)
    return area*np.sum(np.abs(left)**2)


q_vec = np.array([2, 1])
q2 = float(q_vec @ q_vec)
added_spring, formula_sum = 0.0, 0.0
for m in range(-3, 4):
    for n in range(-3, 4):
        if m == 0 and n == 0:
            continue
        p_vec = np.array([m, n])
        p4 = float(p_vec @ p_vec)**2
        k_vec = q_vec - p_vec
        k2 = float(k_vec @ k_vec)
        if k2 > 0:
            cross = q_vec[0]*k_vec[1] - q_vec[1]*k_vec[0]
            formula_sum += cross**4/(q2*k2)**2/p4
        if m > 0 or (m == 0 and n > 0):
            for phase in (0.0, -pi/2):
                E = [stretching_energy(a, c, q_vec, p_vec, phase)
                     for a, c in ((1, 1), (1, -1), (1, 0), (0, 1))]
                mixed = (E[0] + E[1])/2 - E[2] - E[3]
                added_spring += 2*mixed*2/(p4*area)   # kB T = kappa = 1
young = 4*mu*(mu + lam)/(2*mu + lam)
dk_energy = added_spring/(q2**2*area/2)
dk_formula = young*formula_sum/area
assert abs(dk_energy/dk_formula - 1) < 1e-9


# ---- Test 2: angular integral and the complete loop integral ----
def angular(s):
    return 2*quad(lambda t: np.sin(t)**4/(1 + s*s - 2*s*np.cos(t))**2, 0, pi)[0]


assert abs(angular(0.4) - 3*pi/4) < 1e-8
assert abs(angular(2.5) - 3*pi/4/2.5**4) < 1e-8
far_share = quad(lambda s: s*angular(s), 5, np.inf)[0]/(3*pi/4)
assert abs(far_share*2*25 - 1) < 1e-5

# Elliptic coordinates with foci at k = 0 and k = q (lengths in units of q)
gm, wm = np.polynomial.legendre.leggauss(48)
gn, wn = np.polynomial.legendre.leggauss(24)
m_el, n_el = np.meshgrid(8*(gm + 1), pi/2*(gn + 1), indexing="ij")
R1 = ((np.cosh(m_el) + np.cos(n_el))/2).ravel()
R2 = ((np.cosh(m_el) - np.cos(n_el))/2).ravel()
height = (np.sinh(m_el)*np.sin(n_el)/2).ravel()
W = 2*np.outer(8*wm, pi/2*wn).ravel()*height**4/(R1*R2)**3/(4*pi**2)
loop_integral = W.sum()
assert abs(loop_integral*16*pi/3 - 1) < 1e-3

# Loop at q_th when a tension kappa*q_th**2 stiffens the internal modes
tension_loop = 16*pi/3*np.sum(W/(1 + 1/R2**2))


def tension_angular(s):
    def g(t):
        d2 = (1 - s)**2 + 4*s*np.sin(t/2)**2
        return np.sin(t)**4/(d2*(d2 + 1))
    return 2*quad(g, 0, pi, limit=200)[0]


polar = sum(quad(lambda s: s*tension_angular(s), lo, hi)[0]
            for lo, hi in ((0, 1), (1, np.inf)))
assert abs(tension_loop/(polar*16*pi/3/(4*pi**2)) - 1) < 2e-3

# ---- Test 3: self-consistent screening, x = q/q_th ----
x = np.logspace(-6, 2, 81)
lx = np.log(x)
l1 = lx[:, None] + np.log(R1)
l2 = lx[:, None] + np.log(R2)
log_k = 0.41*np.log1p(1/x**2)
change = 1.0
for iteration in range(600):
    inv1 = np.exp(-np.interp(l1, lx, log_k))
    inv2 = np.exp(-np.interp(l2, lx, log_k))
    screen = 1 + 8*pi/3/x**2*((inv1*inv2) @ W)
    y1 = np.exp(np.interp(l1, lx, -np.log(screen)))
    new = np.log(1 + 16*pi/3/x**2*((y1*inv2) @ W))
    change = np.max(np.abs(new - log_k))
    log_k = (log_k + new)/2
    if change < 1e-6:
        break
assert change < 1e-6
k_at = lambda value: np.exp(np.interp(np.log(value), lx, log_k))
eta = np.log(k_at(1e-5)/k_at(1e-4))/np.log(10)
eta_known = 4/(1 + np.sqrt(15))
assert abs(eta - eta_known) < 0.03
assert abs((k_at(10.0) - 1)*100 - 1) < 0.08   # one-loop limit at large q
x_double = np.exp(np.interp(np.log(2), log_k[::-1], lx[::-1]))

# ---- Worked example: MoS2 and graphene, rough typical parameters ----
eV, kB, hbar, u = const.e, const.k, const.hbar, const.atomic_mass
T = 300.0
kT = kB*T


def thermal_q(kappa, Y, temperature):
    return np.sqrt(3*kB*temperature*Y/(16*pi*kappa**2))


def describe(kappa_eV, Y, cell_mass_u, lattice_nm):
    kappa = kappa_eV*eV
    q = thermal_q(kappa, Y, T)
    rho = cell_mass_u*u/(np.sqrt(3)/2*(lattice_nm*1e-9)**2)
    flex = hbar*np.sqrt(kappa/rho)*q**2/kT
    plane = hbar*np.sqrt(Y/rho)*q/kT
    q_cut = q/np.sqrt(flex)   # nominal: thin-sheet bending law extrapolated to flexural quantum = kB T;
    # for MoS2 this is at qh of about 2.3, where that law does not hold
    return dict(kappa=kappa, Y=Y, q=q, l=2*pi/q, rho=rho, flex=flex,
                plane=plane, q_cut=q_cut, share=q**2/(2*q_cut**2),
                amp=plane/2/np.tanh(plane/2) - 1)


kappa_mos2, Y_mos2, kappa_gr, Y_gr = 9.6, 120.0, 1.2, 340.0
mos2 = describe(kappa_mos2, Y_mos2, 95.95 + 2*32.06, 0.316)
gr = describe(kappa_gr, Y_gr, 2*12.011, 0.246)
ratio = mos2["l"]/gr["l"]
for s in (mos2, gr):
    dk = kT*s["Y"]/s["kappa"]*loop_integral/s["q"]**2
    assert abs(dk/s["kappa"] - 1) < 1e-3
assert 55.5e-9 < mos2["l"] < 56.5e-9
assert 13 < ratio < 14
kappa_for_ten = kappa_gr*ratio/10
l_400 = 2*pi/thermal_q(mos2["kappa"], Y_mos2, 400.0)
sigma = mos2["kappa"]*mos2["q"]**2
thickness = 0.31e-9
slope2 = quad(lambda t: kT/(2*pi*mos2["kappa"]),
              np.log(mos2["q"]), np.log(mos2["q_cut"]))[0]

print(f"Small sheet: loop term from energy      {dk_energy:.8f} (kB T=kappa=1)")
print(f"Small sheet: loop term from formula     {dk_formula:.8f} (kB T=kappa=1)")
print(f"Loop integral times q^2, quadrature     {loop_integral:.6f}")
print(f"Loop integral times q^2, 3/(16 pi)      {3/(16*pi):.6f}")
print(f"Temperature                             {T:.0f} K")
print(f"Thermal energy kB T                     {kT/eV*1e3:.2f} meV")
print(f"MoS2 kappa                              {kappa_mos2:.1f} eV")
print(f"MoS2 Y                                  {Y_mos2:.0f} N/m")
print(f"Graphene kappa (rough)                  {kappa_gr:.1f} eV")
print(f"Graphene Y (rough)                      {Y_gr:.0f} N/m")
print(f"MoS2 q_th                               {mos2['q']*1e-9:.4f} 1/nm")
print(f"MoS2 thermal length                     {mos2['l']*1e9:.1f} nm")
print(f"Graphene q_th                           {gr['q']*1e-9:.3f} 1/nm")
print(f"Graphene thermal length                 {gr['l']*1e9:.2f} nm")
print(f"Length ratio MoS2/graphene              {ratio:.1f}")
print(f"Graphene kappa that gives ratio ten     {kappa_for_ten:.2f} eV")
print(f"MoS2 thermal length at 400 K            {l_400*1e9:.1f} nm")
print(f"Screening theory: exponent eta, numeric {eta:.3f}")
print(f"Screening theory: 4/(1+sqrt 15)         {eta_known:.3f}")
print(f"Screening theory: kappa_R/kappa at q_th {k_at(1.0):.3f}")
print(f"Screening theory: q/q_th at 2 kappa     {x_double:.3f}")
print(f"MoS2 length at 2 kappa, screening       {mos2['l']/x_double*1e9:.1f} nm")
print(f"Graphene length at 2 kappa, screening   {gr['l']/x_double*1e9:.2f} nm")
print(f"MoS2 tension scale kappa q_th^2         {sigma*1e3:.2f} mN/m")
print(f"MoS2 strain scale (tension/Y)           {sigma/Y_mos2*100:.4f} %")
print(f"Loop/kappa at q_th under that tension   {tension_loop:.3f}")
for name, s in (("MoS2", mos2), ("Graphene", gr)):
    print(f"{name}: areal density               {s['rho']*1e6:.3f} mg/m^2")
    print(f"{name}: flexural quantum/kB T at q_th   {s['flex']:.2e}")
    print(f"{name}: in-plane quantum/kB T at q_th   {s['plane']:.3f}")
    print(f"{name}: in-plane <u^2> quantum excess   {s['amp']*100:.4f} %")
    print(f"{name}: nominal cutoff wavelength       {2*pi/s['q_cut']*1e9:.2f} nm")
    print(f"{name}: loop share beyond cutoff        {s['share']*100:.4f} %")
print(f"MoS2 thickness h (S-S planes, rough)    {thickness*1e9:.2f} nm")
print(f"MoS2 thickness effect (q_th h)^2        {(mos2['q']*thickness)**2:.2e}")
print(f"MoS2 mean-square slope, q_th to cutoff  {slope2:.2e}")
print("all assertions hold")
```

Running it gives:

```
Small sheet: loop term from energy      0.02316017 (kB T=kappa=1)
Small sheet: loop term from formula     0.02316017 (kB T=kappa=1)
Loop integral times q^2, quadrature     0.059683
Loop integral times q^2, 3/(16 pi)      0.059683
Temperature                             300 K
Thermal energy kB T                     25.85 meV
MoS2 kappa                              9.6 eV
MoS2 Y                                  120 N/m
Graphene kappa (rough)                  1.2 eV
Graphene Y (rough)                      340 N/m
MoS2 q_th                               0.1120 1/nm
MoS2 thermal length                     56.1 nm
Graphene q_th                           1.508 1/nm
Graphene thermal length                 4.17 nm
Length ratio MoS2/graphene              13.5
Graphene kappa that gives ratio ten     1.62 eV
MoS2 thermal length at 400 K            48.6 nm
Screening theory: exponent eta, numeric 0.821
Screening theory: 4/(1+sqrt 15)         0.821
Screening theory: kappa_R/kappa at q_th 1.526
Screening theory: q/q_th at 2 kappa     0.617
MoS2 length at 2 kappa, screening       91.0 nm
Graphene length at 2 kappa, screening   6.76 nm
MoS2 tension scale kappa q_th^2         19.29 mN/m
MoS2 strain scale (tension/Y)           0.0161 %
Loop/kappa at q_th under that tension   0.500
MoS2: areal density               3.074 mg/m^2
MoS2: flexural quantum/kB T at q_th   2.26e-04
MoS2: in-plane quantum/kB T at q_th   0.018
MoS2: in-plane <u^2> quantum excess   0.0026 %
MoS2: nominal cutoff wavelength       0.84 nm
MoS2: loop share beyond cutoff        0.0113 %
Graphene: areal density               0.761 mg/m^2
Graphene: flexural quantum/kB T at q_th   2.91e-02
Graphene: in-plane quantum/kB T at q_th   0.811
Graphene: in-plane <u^2> quantum excess   5.4277 %
Graphene: nominal cutoff wavelength       0.71 nm
Graphene: loop share beyond cutoff        1.4548 %
MoS2 thickness h (S-S planes, rough)    0.31 nm
MoS2 thickness effect (q_th h)^2        1.21e-03
MoS2 mean-square slope, q_th to cutoff  1.80e-03
all assertions hold
```
